# Valence-Electron Counting in Ru2Si3 and Mn4Si7: The Fourteen-Electron Rule

**Setting.** Nowotny chimney-ladder silicides $T_tM_m$ consist of a network of transition-metal atoms $T$, the chimneys, enclosing helical ladders of main-group atoms $M$. For these compounds the fourteen-electron rule associates semiconducting behaviour with 14 valence electrons per transition-metal atom. All valence electrons are counted, including those supplied by the main-group atoms, and their sum is divided by the number of metal atoms alone. No ionic charges are assumed.

In this question $M$ is silicon, $g$ is the number of valence electrons of a neutral metal atom, and $N$ is the total count per metal atom. Energies are in eV and carrier densities in cm$^{-3}$.

## Part (a): the valence shells

**Question.** State how many valence electrons Ru, Mn and Si contribute, and justify the division between core and valence.

**Answer.** Remove the closed noble-gas core from each neutral atom:

- Ru has 44 electrons, of which 36 form the krypton core. The remaining configuration is $4d^75s^1$, so $g=8$.
- Mn has 25 electrons, of which 18 form the argon core. The remaining configuration is $3d^54s^2$, so $g=7$.
- Si has 14 electrons, of which 10 form the neon core. The remaining configuration is $3s^23p^2$, which gives 4.

The $d$ electrons of the metals are counted because they lie close in energy to the outer $s$ electrons and take part in bonding. Spherically averaged Hartree-Fock calculations with these configurations support the division. They use the def2-SVP basis, and for Ru an effective core potential replaces the 28 innermost electrons, leaving the $4s$ and $4p$ core shells explicit. The highest core level and the lowest valence level are at $-61.3$ and $-7.2$ eV in Ru, $-70.7$ and $-6.9$ eV in Mn, and $-116.8$ and $-15.0$ eV in Si. These are mean-field orbital energies with fractionally occupied open shells, not measured ionization energies. Their values depend on this averaging, but separations of tens of eV leave no doubt about which shells are core.

## Part (b): the count

**Question.** Find $N$ for Ru$_2$Si$_3$ and Mn$_4$Si$_7$. Then invert the rule to find the silicon-to-metal ratio that it requires for each metal.

**Answer.** A formula unit $T_t$Si$_m$ contains $tg+4m$ valence electrons. Division by its $t$ metal atoms gives

$$
N=\frac{tg+4m}{t}=g+\frac{4m}{t}.
$$

For the two compounds,

$$
N(\mathrm{Ru_2Si_3})=\frac{2\cdot8+3\cdot4}{2}=\frac{28}{2}=14,
$$

$$
N(\mathrm{Mn_4Si_7})=\frac{4\cdot7+7\cdot4}{4}=\frac{56}{4}=14.
$$

Both satisfy the rule. Manganese brings one electron fewer than ruthenium, and the additional silicon makes up the difference: the ratio rises by $7/4-3/2=1/4$, and each silicon atom brings four electrons.

To invert the rule, set $N=14$, subtract $g$, and divide by 4:

$$
\frac{m}{t}=\frac{14-g}{4}.
$$

This is $3/2$ for Ru and $7/4$ for Mn. Since a fraction in lowest terms is unique, each metal has one reduced binary silicide formula that meets the count.

## Part (c): electrons in the crystal cell

**Question.** The primitive cells contain eight formula units of Ru$_2$Si$_3$ and four of Mn$_4$Si$_7$. How many bands must be filled if the crystals are non-magnetic semiconductors? Does the electron number prove that there is a gap?

**Answer.** The cells contain 16 Ru + 24 Si and 16 Mn + 28 Si. Their electron numbers are

$$
8\cdot28=224,\qquad 4\cdot56=224.
$$

Without magnetic order, and with spin-orbit coupling neglected, each band holds two electrons per cell, one of each spin, so 112 valence bands must be filled. The numbers agree because both cells have 16 metal atoms and both compounds have $N=14$.

An even number is necessary for such a band semiconductor, since an odd number would leave a band partly filled. It is not sufficient: band 112 may touch or overlap band 113. A reason for a gap at this filling must come from the bonding.

## Part (d): where fourteen comes from

**Question.** Suppose that each metal atom has nine local valence functions, built from its one $s$, three $p$ and five $d$ orbitals with silicon admixture. Four of them point towards four metal neighbours and form two-centre bonds. The other five are filled. No further silicon-centred states are occupied. Derive the electron count.

**Answer.** Each bond combines two functions into one bonding and one antibonding function. A metal atom takes part in four bonds, and each bond is shared by two metal atoms, so there are $4/2=2$ bonding functions per metal atom. With the five other functions filled,

$$
N=2\left(5+\frac42\right)=14.
$$

The same result follows from the eighteen-electron configuration. Nine filled functions around an atom hold 18 electrons. Each of the four bonds lets the atom share one electron supplied by a neighbour, so it needs $18-4=14$ of its own count. Here "its own" includes the silicon electrons assigned to it.

The premises are a bonding model, not a consequence of the chemical formula. If silicon-centred states beyond these seven functions per metal atom were occupied, the number 14 would no longer follow.

## Part (e): when fourteen electrons give a gap

**Question.** Test the model on a diamond-type net, with two metal atoms per cell and four neighbours per atom. Let the matrix element be $-b$ between the two hybrids of a bond and $-s$ between different hybrids on one atom, with $b>0$ and $s\ge0$. Take the hybrid energy as zero. The five other functions lie below the top of the bonding bands and are at first uncoupled. Find the gap at $N=14$.

**Answer.** On one atom, let $J$ be the $4\times4$ matrix of ones. Since $J^2=4J$, the matrix $P=J/4$ obeys $P^2=P$ and projects on the symmetric combination of the four hybrids. The couplings on the atom are

$$
-s(J-1)=-4sP+s.
$$

Let $B$ exchange the two hybrids of every bond. Then $B^2=1$, and its eigenvalues are $+1$ for bonding and $-1$ for antibonding combinations, in equal numbers. With $P$ now acting on every atom,

$$
H=s-bB-4sP .
$$

The term $s-bB$ alone has half its levels at $s-b$ and half at $s+b$. The added term $-4sP$ has eigenvalues 0 and $-4s$. By the minimum-maximum principle, which expresses the ordered eigenvalues through expectation values, this term cannot raise any ordered level and cannot lower one by more than $4s$. Hence

$$
E_{\text{lower half}}\le s-b,\qquad
E_{\text{upper half}}\ge s+b-4s=b-3s .
$$

The separation is therefore at least $(b-3s)-(s-b)=2b-4s$ when this is positive.

States at zero wavevector show that the bound is reached. There the amplitudes repeat in every cell, and $B$ exchanges equivalent hybrids on the two atoms. Each state has the same four amplitudes on both atoms, up to a sign. They are either all equal ($P=1$) or have zero sum ($P=0$, three choices). The levels are

$$
\begin{aligned}
P=1,\ B=+1:&\quad -b-3s &&\text{(one state)},\\
P=1,\ B=-1:&\quad b-3s &&\text{(one state)},\\
P=0,\ B=+1:&\quad -b+s &&\text{(three states)},\\
P=0,\ B=-1:&\quad b+s &&\text{(three states)}.
\end{aligned}
$$

For $b>2s$ the four bonding states are the lowest four, and both limits, $s-b$ and $b-3s$, occur. For $b\le2s$ the symmetric antibonding state has dropped to or below the triplet at $s-b$. The fourth and fifth levels then both equal $s-b$, so there is no gap. Thus

$$
E_{\text{gap}}=\max(0,\,2b-4s).
$$

The four lower hybrid bands and the ten other functions hold $2(4+10)=28$ electrons per cell, or 14 per metal atom. For $s=0$ the bonds are isolated and the gap is $2b$. It closes at $s=b/2$, although the count has not changed.

For the round value $b=2.0$ eV and the other functions at $-3.5$ eV, two cases are:

- $s=0.4$ eV: $E_{\text{gap}}=2(2.0)-4(0.4)=2.40$ eV.
- $s=1.2$ eV: $2(2.0)-4(1.2)=-0.8$ eV, so the gap is zero.

Because the other functions are uncoupled here, their exact energy below the top of the bonding bands does not affect the gap. Diagonalization over a mesh of wavevectors, with these functions moved down to $-20$ eV to keep them clear of the hybrid bands, gives the same two gaps. These parameters illustrate the mechanism and are not fitted to a silicide.

A coupling $W$ between the hybrids and the five other functions shifts each ordered level by at most its norm $\|W\|$, the largest magnitude of its eigenvalues. The gap therefore falls by at most $2\|W\|$. For one set of unequal couplings with $\|W\|=0.43$ eV and $s=0.4$ eV, the guaranteed minimum is $2.40-0.86=1.54$ eV, while diagonalization gives 2.35 eV. The largest gap in that spectrum still lies above seven filled functions per metal atom.

## Part (f): a small departure from the rule

**Question.** Find the electron count and hole density of Mn$_{11}$Si$_{19}$. Assume rigid bands, meaning that the band structure and the number of states below the gap per Mn atom stay fixed. To set the Mn density, assume a tetragonal model cell for Mn$_4$Si$_7$ with 16 Mn atoms and edges $a=0.55$ nm and $c=1.75$ nm. These are chosen inputs of realistic size, not measured values. Keep the Mn density fixed. What composition error would give $10^{19}$ holes per cm$^3$?

**Answer.** One formula unit has $11\cdot7+19\cdot4=153$ electrons, whereas the rule requires $11\cdot14=154$. One electron is missing per formula unit, so

$$
N=14-\frac1{11}=13.9091,
$$

and there are 0.0909 holes per Mn atom. The Mn density is

$$
n_{\mathrm{Mn}}=\frac{16}{(0.55)^2(1.75)\ \mathrm{nm^3}}
=3.02\times10^{22}\ \mathrm{cm^{-3}},
$$

which gives

$$
p=0.0909\,n_{\mathrm{Mn}}=2.75\times10^{21}\ \mathrm{cm^{-3}}.
$$

For a general composition MnSi$_x$ with $x<7/4$,

$$
p=n_{\mathrm{Mn}}\,[14-(7+4x)]
=4n_{\mathrm{Mn}}\left(\frac74-x\right).
$$

A density of $10^{19}$ cm$^{-3}$ thus corresponds to a deficit in $x$ of

$$
\frac{10^{19}}{4(3.02\times10^{22})}=8.3\times10^{-5}.
$$

A formula written with small integers cannot specify the doping to this precision.

## Part (g): consequences for transport

**Question.** For Mn$_{11}$Si$_{19}$ at 700 K, take one isotropic parabolic hole band with mass $m=10m_e$, a gap of 0.7 eV and a mobility $\mu=2$ cm$^2$/Vs, all rough assumed inputs. Estimate the conductivity, and judge the degeneracy, the thermal carriers and the use of band transport.

**Answer.** The conductivity is

$$
\sigma=pe\mu\approx880\ \mathrm{S/cm}.
$$

*Degeneracy.* At zero temperature the holes fill a sphere of radius $k_F$. With two spins,

$$
p=\frac{2}{(2\pi)^3}\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2},
\qquad
E_F=\frac{\hbar^2(3\pi^2p)^{2/3}}{2m}=0.072\ \mathrm{eV}.
$$

This is close to $k_BT=0.0603$ eV, so neither the fully degenerate nor the dilute limit is reliable. Solving the full Fermi integral for the same $p$ puts the chemical potential 0.019 eV inside the band. At fixed $p$, masses of $5m_e$ and $15m_e$ change $E_F$ to 0.143 and 0.048 eV, so the degree of degeneracy is no more certain than the mass. The single parabola is a further simplification. Here $k_F=4.3$ nm$^{-1}$, while the zone boundary of the model cell along $c$ lies at $\pi/c=1.8$ nm$^{-1}$. The sphere crosses this boundary, where the bands of a real crystal fold back and may split. Both $E_F$ and the thermal carrier density below are therefore rough estimates.

*Thermal carriers.* A crystal with $N=14$ and no dopants has equal electron and hole densities. If the electron and hole masses are equal, the chemical potential is at midgap. Since $E_{\text{gap}}/2=0.35$ eV is well above $k_BT$, Boltzmann statistics apply:

$$
n_i=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}
e^{-E_{\text{gap}}/2k_BT}
=8.5\times10^{18}\ \mathrm{cm^{-3}} .
$$

This is $3.1\times10^{-3}$ of the hole density in Mn$_{11}$Si$_{19}$. In this estimate the missing electrons, not excitation across the gap, set the carrier density.

*Band transport.* With relaxation time $\tau$, $\mu=e\tau/m$ and the Fermi velocity is $v_F=\hbar k_F/m$. The mean free path is

$$
\ell=v_F\tau=\frac{\hbar k_F\mu}{e}=0.57\ \mathrm{nm},
\qquad k_F\ell=2.5 .
$$

The mass cancels. Since $E_F$ is close to $k_BT$, these zero-temperature Fermi values are only a guide at 700 K: for a relaxation time independent of energy, the product of wavevector and mean free path averages about 3.7 over all holes, and about 6 when each hole is weighted by its contribution to the conductivity. Well-defined band states require $k_F\ell\gg1$, which is barely approached here, so a transport calculation with sharp bands is an estimate at best.

*Comparison with real material.* Higher manganese silicides used as thermoelectrics are usually $p$-type, with hole densities of order $10^{21}$ cm$^{-3}$, so the estimate has the right sign and scale. This agreement does not show that the electron count alone sets the measured density. Real samples also contain impurities, other silicide phases and deliberate dopants, which the formula count omits. For example, if 1% of the silicon atoms were replaced by a trivalent element, about $0.01\times19/11=0.017$ electrons per Mn would be lost. In the rigid-band picture this raises the hole density by about 19%. Anisotropic or multiple bands can alter $E_F$ and the directional conductivity, but not the electron count.

The numerical output below lists the main computed values.

## Numbers as computed

```
Spherically averaged Hartree-Fock atoms, def2-SVP basis
Ru: valence electrons = 8, core top = -61.3 eV, valence bottom = -7.2 eV
Mn: valence electrons = 7, core top = -70.7 eV, valence bottom = -6.9 eV
Si: valence electrons = 4, core top = -116.8 eV, valence bottom = -15.0 eV
Ru2Si3: electrons per formula = 28, per metal = 14
Ru2Si3: required Si/metal ratio = 3/2 = 1.50
Ru2Si3: cell has 16 Ru + 24 Si, 224 electrons, 112 filled bands if gapped
Mn4Si7: electrons per formula = 56, per metal = 14
Mn4Si7: required Si/metal ratio = 7/4 = 1.75
Mn4Si7: cell has 16 Mn + 28 Si, 224 electrons, 112 filled bands if gapped
Bond model: bond coupling = 2.0 eV, local level = -3.5 eV
Same-atom coupling 0.4 eV: gap at 14 electrons per metal = 2.40 eV
Same-atom coupling 1.2 eV: gap at 14 electrons per metal = 0.00 eV
Coupling to local functions: norm = 0.43 eV, gap = 2.35 eV (same-atom 0.4 eV)
Filled functions per metal below largest gap = 7
Rough cell edges: a = 0.55 nm, c = 1.75 nm
Mn density = 3.02e+22 cm^-3
Mn11Si19: Si/Mn = 1.7273, electrons per Mn = 13.9091, holes per Mn = 0.0909
Mn11Si19: rigid-band hole density = 2.75e+21 cm^-3
Si/Mn deficit for 1e+19 holes cm^-3 = 8.3e-05
Rough inputs: mass = 10 m_e, gap = 0.7 eV, mobility = 2 cm2/Vs
Temperature = 700 K, kT = 0.0603 eV
Hole Fermi energy at 0 K = 0.072 eV
Hole chemical potential at 700 K, measured into the band = 0.019 eV
Fermi energy for mass 5 m_e = 0.143 eV
Fermi energy for mass 15 m_e = 0.048 eV
Thermal carriers for exact 14 count = 8.5e+18 cm^-3
Thermal carriers / Mn11Si19 holes = 3.1e-03
Mn11Si19 conductivity estimate = 880 S/cm
Mean free path estimate = 0.57 nm
Fermi wavevector times mean free path = 2.5
```
